# How a dipole-silent mode borrows oscillator strength from a polar mode: a program that tests the result

```python
"""
Result under test: a polar mode (squared frequency A) and a dipole-silent mode
(squared frequency B), mixed by the element C of the squared-frequency matrix,
form two hybrids. The upper one carries the oscillator-strength share
    f_up = (1 - (B - A)/sqrt((B - A)^2 + 4 C^2)) / 2,
about 11 percent for A = 4, B = 9, C = 2.
Oscillator strength = squared mode dipole = weight in integral of w Im chi(w).
Squared frequencies are in (100 cm^-1)^2, so frequency 1 means 100 cm^-1.
Model parameters are round values in the rough range of ferroelectric hafnia.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import fsolve

A, B, C = 4.0, 9.0, 2.0
PLASMA_SQ = 64.0          # squared mode plasma frequency, (800 cm^-1)^2
EPS_INF = 5.0             # electronic permittivity
POLARIZATION = 0.20       # C/m^2, rough film average; a single domain has more
FIELD = 1.0e8             # V/m, equal to 1 MV/cm
DAMPING = 0.2             # 20 cm^-1
SOFTENING = 0.1           # 10 cm^-1
CHARGE_RATIO = 0.1        # direct dipole of silent mode / polar-mode dipole
MEV_PER_UNIT = 1e3 * const.h * const.c * 1e4 / const.e   # 100 cm^-1 in meV


def matrix(a, b, c):
    return np.array([[a, c], [c, b]])


def upper_share_formula(a, b, c):
    return 0.5 * (1 - (b - a) / np.sqrt((b - a)**2 + 4 * c**2))


def mode_shares(dyn, charges):
    """Squared frequencies and strength shares from diagonalization."""
    values, vectors = np.linalg.eigh(dyn)
    strengths = (np.asarray(charges) @ vectors)**2
    return values, strengths / strengths.sum()


def susceptibility(w, dyn, charges, damping):
    """Dipole response from the driven equations of motion."""
    lhs = dyn - (w * w + 1j * damping * w) * np.eye(2)
    return charges @ np.linalg.solve(lhs, charges.astype(complex))


def spectral_weight(low, dyn, charges, damping):
    """(2/pi) * integral from low to infinity of w Im chi(w)."""
    edges = [low]
    for peak in np.sqrt(np.linalg.eigvalsh(dyn)):
        for m in (0, 3, 30, 300):
            edges += [peak - m * damping, peak + m * damping]
    edges = sorted({e for e in edges if e >= low})

    def integrand(w):
        return w * susceptibility(w, dyn, charges, damping).imag

    total = sum(quad(integrand, p, q, limit=200)[0]
                for p, q in zip(edges[:-1], edges[1:]))
    total += quad(integrand, edges[-1], np.inf, limit=200)[0]
    return 2 * total / np.pi


# --- Diagonalization against the closed formula, including reversed order ---
for a, b, c in [(A, B, C), (7.0, 3.0, 1.5), (5.0, 5.0, 0.7), (2.0, 11.0, -3.0)]:
    _, s = mode_shares(matrix(a, b, c), [1, 0])
    assert abs(s[1] - upper_share_formula(a, b, c)) < 1e-12

dyn = matrix(A, B, C)
polar = np.array([1.0, 0.0])
squares, shares = mode_shares(dyn, polar)
root = np.sqrt(41.0)
assert np.allclose(squares, [(13 - root) / 2, (13 + root) / 2], atol=1e-12)
assert abs(shares[1] - 0.11) < 0.005
angle = 0.5 * np.arctan2(2 * C, B - A)
assert abs(np.sin(angle)**2 - shares[1]) < 1e-12
amplitude_ratio = (squares[1] - A) / C
assert abs(1 / (1 + amplitude_ratio**2) - shares[1]) < 1e-12
weak_estimate = C**2 / (B - A)**2
small_c = 0.01
_, weak_shares = mode_shares(matrix(A, B, small_c), polar)
assert abs(weak_shares[1] / (small_c**2 / (B - A)**2) - 1) < 1e-4

# --- Driven response: areas under the peaks of w Im chi(w) ---
# A Lorentzian tail leaks across the window edge in proportion to the damping;
# at damping 0.002 this is below 0.001 of the total.
split = 2.5
sharp_total = spectral_weight(0.0, dyn, polar, 0.002)
sharp_upper = spectral_weight(split, dyn, polar, 0.002)
assert abs(sharp_total - 1) < 1e-5
assert abs(sharp_upper / sharp_total - shares[1]) < 1e-3

# --- Static response: direct solution of the force balance and mode sum ---
mode_eps = PLASMA_SQ * shares / squares
static_eps = PLASMA_SQ * np.linalg.solve(dyn, polar)[0]
bare_eps = PLASMA_SQ / A
assert abs(mode_eps.sum() - static_eps) < 1e-10
assert abs(static_eps - PLASMA_SQ * B / (A * B - C**2)) < 1e-10


# --- Origin of mixing: straight periodic chain, four alternating ions per period,
# anharmonic bonds, all displacements along the chain ---
def ring_energy(u, cubic):
    d = np.roll(u, -1) - u
    return np.sum(0.5 * d**2 + cubic * d**3 / 6)


def ring_hessian(frozen, cubic, step=0.01):
    start = frozen * np.array([1.0, 0.0, -1.0, 0.0])
    unit = step * np.eye(4)
    hess = np.zeros((4, 4))
    for i in range(4):
        for j in range(4):
            hess[i, j] = sum(
                p * q * ring_energy(start + p * unit[i] + q * unit[j], cubic)
                for p in (1, -1) for q in (1, -1)) / (4 * step**2)
    return hess


ion_charges = np.array([1.0, -1.0, 1.0, -1.0])
ring_polar = ion_charges / 2
ring_silent = np.array([0.0, 1.0, 0.0, -1.0]) / np.sqrt(2)
assert abs(ion_charges @ ring_silent) < 1e-14
ring_cubic = 1.0
ring_mix = {}
for s in (0.0, 0.1, 0.2):
    hess = ring_hessian(s, ring_cubic)
    ring_mix[s] = ring_polar @ hess @ ring_silent
    assert abs(ring_mix[s] - 2 * np.sqrt(2) * ring_cubic * s) < 1e-9
# Full four-ion diagonalization must share the dipole as two modes would.
ring_values, ring_vectors = np.linalg.eigh(hess)
ring_top = (ion_charges @ ring_vectors[:, -1])**2 / (ion_charges @ ion_charges)
ring_a = ring_polar @ hess @ ring_polar
ring_b = ring_silent @ hess @ ring_silent
assert abs(ring_top - upper_share_formula(ring_a, ring_b, ring_mix[0.2])) < 1e-9

# --- Neglected effect: direct dipole of the silent mode ---
direct = {}
for sign in (1, -1):
    z = np.array([1.0, sign * CHARGE_RATIO])
    direct[sign] = mode_shares(dyn, z)[1][1]
    area = spectral_weight(split, dyn, z, 0.002)
    area /= spectral_weight(0.0, dyn, z, 0.002)
    assert abs(area - direct[sign]) < 1e-3    # same tail leakage as above

# --- Neglected effect: damping, seen through a spectral window ---
broad_total = spectral_weight(0.0, dyn, polar, DAMPING)
broad_upper = spectral_weight(split, dyn, polar, DAMPING)
assert abs(broad_total - 1) < 1e-5            # total strength is conserved

# --- Neglected effect: thermal softening of the polar mode ---
soft_a = (np.sqrt(A) - SOFTENING)**2
soft_share = mode_shares(matrix(soft_a, B, C), polar)[1][1]

# --- Neglected effect: capacitor field acting on a double well ---
# s = P/P_spontaneous; force: -well*s + quartic*s^3 + C*y = field/field_scale,
# with y the silent coordinate in the same scale.
quartic = (A - C**2 / B) / 2
well = quartic - C**2 / B
field_scale = POLARIZATION / (const.epsilon_0 * PLASMA_SQ)


def polarization_ratio(field):
    def forces(x):
        return [-well * x[0] + quartic * x[0]**3 + C * x[1]
                - field / field_scale, C * x[0] + B * x[1]]
    x, _, ok, _ = fsolve(forces, [1.0, -C / B], full_output=True, xtol=1e-13)
    assert ok == 1 and np.max(np.abs(forces(x))) < 1e-9
    return x[0]


tiny = 1e-4 * FIELD
slope = (polarization_ratio(tiny) - polarization_ratio(-tiny)) / (2 * tiny)
assert abs(slope * POLARIZATION / const.epsilon_0 / static_eps - 1) < 1e-4
biased = {}
for sign in (1, -1):
    ratio = polarization_ratio(sign * FIELD)
    stiffness = 3 * quartic * ratio**2 - well
    assert stiffness * B > C**2               # state is still stable
    biased[sign] = (ratio, stiffness,
                    mode_shares(matrix(stiffness, B, C), polar)[1][1])

# --- Longitudinal geometry: depolarizing field stiffens the polar mode ---
dyn_long = matrix(A + PLASMA_SQ / EPS_INF, B, C)
for w in (1.3 + 0.2j, 2.7 + 0.1j, 4.4 + 0.3j):
    eps = EPS_INF + PLASMA_SQ * np.linalg.inv(dyn - w**2 * np.eye(2))[0, 0]
    green = np.linalg.inv(dyn_long - w**2 * np.eye(2))[0, 0]
    assert abs(1 / eps - 1 / EPS_INF + PLASMA_SQ * green / EPS_INF**2) < 1e-12
long_squares, long_shares = mode_shares(dyn_long, polar)
assert long_shares[1] > 0.5 > shares[1]       # the sharing is reversed

# --- Numbers for the text ---
freq = 100 * np.sqrt(squares)
mev = MEV_PER_UNIT * np.sqrt(squares)
print("Matrix A, B, C [(100 cm^-1)^2]:", A, B, C)
print(f"Bare modes [cm^-1]: {100*np.sqrt(A):.1f}, {100*np.sqrt(B):.1f}")
print(f"Square root of 41: {root:.5f}")
print(f"Lower, upper eigenvalue [(100 cm^-1)^2]: {squares[0]:.4f}, {squares[1]:.4f}")
print(f"Lower, upper hybrid [cm^-1]: {freq[0]:.1f}, {freq[1]:.1f}")
print(f"Lower, upper hybrid [meV]: {mev[0]:.2f}, {mev[1]:.2f}")
print(f"Upper hybrid amplitude ratio R/Q: {amplitude_ratio:.4f}")
print(f"Mixing angle [degree]: {np.degrees(angle):.2f}")
print(f"Lower, upper strength share [%]: {100*shares[0]:.2f}, {100*shares[1]:.2f}")
print(f"Upper share from area under sharp peaks of w Im chi [%]: {100*sharp_upper/sharp_total:.2f}")
print(f"Weak-mixing estimate of upper share [%]: {100*weak_estimate:.1f}")
print(f"Mode plasma wavenumber [cm^-1]: {100*np.sqrt(PLASMA_SQ):.0f}")
print(f"Electronic permittivity: {EPS_INF:.1f}")
print(f"Permittivity from lower, upper hybrid: {mode_eps[0]:.3f}, {mode_eps[1]:.3f}")
print(f"Mode permittivity, mixed and unmixed: {static_eps:.3f}, {bare_eps:.3f}")
print(f"Total static permittivity, mixed: {EPS_INF+static_eps:.3f}")
print(f"Rise of mode permittivity by mixing [%]: {100*(static_eps/bare_eps-1):.2f}")
print(f"Upper share of static mode response [%]: {100*mode_eps[1]/static_eps:.2f}")
print("Periodic chain model (unit mass, bond stiffness 1, cubic coefficient 1):")
for s, value in ring_mix.items():
    print(f"  frozen displacement {s:.1f}: mixing element {abs(value):.4f}")
print(f"  polar, silent diagonal elements at 0.2: {ring_a:.4f}, {ring_b:.4f}")
print(f"  top-mode strength share at 0.2 [%]: {100*ring_top:.2f}")
print("Neglected effects, upper strength share:")
print(f"  direct silent dipole / polar dipole (size): {CHARGE_RATIO:.2f}")
print(f"  same sign, opposite sign [%]: {100*direct[1]:.2f}, {100*direct[-1]:.2f}")
print(f"  damping, window edge [cm^-1]: {100*DAMPING:.0f}, {100*split:.0f}")
print(f"  apparent share above window edge [%]: {100*broad_upper/broad_total:.2f}")
print(f"  assumed thermal softening [cm^-1]: {100*SOFTENING:.0f}")
print(f"  share after softening [%]: {100*soft_share:.2f}")
print(f"  assumed spontaneous polarization (rough film average) [uC/cm2]: {100*POLARIZATION:.0f}")
for sign in (1, -1):
    ratio, stiffness, share = biased[sign]
    print(f"  field {sign*FIELD/1e8:+.1f} MV/cm: P/Ps {ratio:.4f}, "
          f"A {stiffness:.3f} (100 cm^-1)^2, share {100*share:.2f} %")
long_freq = 100 * np.sqrt(long_squares)
print("Longitudinal geometry (weight in w times the loss function):")
print(f"  stiffened polar element [(100 cm^-1)^2]: {dyn_long[0, 0]:.2f}")
print(f"  lower, upper hybrid [cm^-1]: {long_freq[0]:.1f}, {long_freq[1]:.1f}")
print(f"  lower, upper share [%]: {100*long_shares[0]:.2f}, {100*long_shares[1]:.2f}")
print("finished without a failed check")
```

Output:

```
Matrix A, B, C [(100 cm^-1)^2]: 4.0 9.0 2.0
Bare modes [cm^-1]: 200.0, 300.0
Square root of 41: 6.40312
Lower, upper eigenvalue [(100 cm^-1)^2]: 3.2984, 9.7016
Lower, upper hybrid [cm^-1]: 181.6, 311.5
Lower, upper hybrid [meV]: 22.52, 38.62
Upper hybrid amplitude ratio R/Q: 2.8508
Mixing angle [degree]: 19.33
Lower, upper strength share [%]: 89.04, 10.96
Upper share from area under sharp peaks of w Im chi [%]: 11.03
Weak-mixing estimate of upper share [%]: 16.0
Mode plasma wavenumber [cm^-1]: 800
Electronic permittivity: 5.0
Permittivity from lower, upper hybrid: 17.277, 0.723
Mode permittivity, mixed and unmixed: 18.000, 16.000
Total static permittivity, mixed: 23.000
Rise of mode permittivity by mixing [%]: 12.50
Upper share of static mode response [%]: 4.02
Periodic chain model (unit mass, bond stiffness 1, cubic coefficient 1):
  frozen displacement 0.0: mixing element 0.0000
  frozen displacement 0.1: mixing element 0.2828
  frozen displacement 0.2: mixing element 0.5657
  polar, silent diagonal elements at 0.2: 4.0000, 2.0000
  top-mode strength share at 0.2 [%]: 93.52
Neglected effects, upper strength share:
  direct silent dipole / polar dipole (size): 0.10
  same sign, opposite sign [%]: 17.91, 5.54
  damping, window edge [cm^-1]: 20, 250
  apparent share above window edge [%]: 18.31
  assumed thermal softening [cm^-1]: 10
  share after softening [%]: 9.85
  assumed spontaneous polarization (rough film average) [uC/cm2]: 20
  field +1.0 MV/cm: P/Ps 1.0718, A 4.793 (100 cm^-1)^2, share 13.76 %
  field -1.0 MV/cm: P/Ps 0.9080, A 3.064 (100 cm^-1)^2, share 8.54 %
Longitudinal geometry (weight in w times the loss function):
  stiffened polar element [(100 cm^-1)^2]: 16.80
  lower, upper hybrid [cm^-1]: 291.8, 415.7
  lower, upper share [%]: 5.51, 94.49
finished without a failed check
```
